# Slip Flow and Residence Time Between Parallel Reactor Plates

A dilute gas flows through a flat reactor channel of gap $H$, width $W$ and length $L$, with $H\ll W$ and $H\ll L$. The plates are at rest and have the same temperature $T$ as the gas. The coordinate $x$ runs along the flow and $y$ across the gap, with the plates at $y=\pm H/2$. The pressure $p$ falls downstream, and $G=-dp/dx>0$. The viscosity $\mu$ depends on temperature but not on pressure. The flow is steady, slow compared with the thermal motion, and fully developed: at each $x$ the velocity $u(y)$ points along $x$, and inertia is negligible.

At low pressure the gas next to a plate need not share the plate's velocity. The problem is to find how much this changes the flow and the time that gas spends in the channel.

## (a) The profile, up to one constant

**Question.** Find $u(y)$ in terms of the still unknown gas velocity $u_s$ at the plates.

**Solution.** Consider a gas layer of thickness $dy$ and unit area. The pressure difference pushes it forward with force $G\,dy$, and the viscous stresses on its two faces add $d(\mu u')$, where $u'=du/dy$. Without acceleration the sum vanishes:

$$\mu u''=-G .$$

One integration gives $\mu u'=-Gy+C$. The two plates are alike, so $u$ is even in $y$, $u'(0)=0$ and $C=0$. A second integration, with $u(\pm H/2)=u_s$, gives

$$u(y)=u_s+\frac{G}{2\mu}\left(\frac{H^2}{4}-y^2\right).$$

At the lower plate, $y=-H/2$, the velocity gradient and the stress are

$$u'_w=\frac{GH}{2\mu},\qquad \mu u'_w=\frac{GH}{2}.$$

The stress has a direct meaning: the two plates together carry the pressure force $GH$ on the gas between them, and each carries half.

## (b) The velocity at a diffuse wall

**Question.** A fully diffuse wall re-emits every molecule with a thermal velocity distribution that has no memory of its arrival. Maxwell's first-order treatment assumes that the molecules arriving at the wall have the same distribution as in the sheared gas further away. Find $u_s$.

**Solution.** Let $\mathbf c$ be the molecular velocity, $m$ the molecular mass, $n$ the number density and $f_0(c)$ the Maxwell distribution at rest, normalized to $n$. Near the lower wall, to first order in the drift and the shear,

$$f=f_0\left[1+\frac{m c_x u_s}{kT}-c_xc_y B(c)\right].$$

The second term is a uniform drift $u_s$. The third is the distortion by shear. Its sign is negative because upward-moving molecules come from slower gas and lack forward momentum. The function $B$ is proportional to $u'_w$ and depends on how molecules collide, but its form is not needed.

The downward flow of $x$-momentum per area is the shear stress. The drift term is even in $c_y$, so its product with $c_xc_y$ is odd in $c_y$ and contributes nothing to the integral over all velocities. Hence

$$\mu u'_w=-m\int c_xc_y f\,d^3c=m\int c_x^2c_y^2B f_0\,d^3c .$$

This integrand is even in $c_y$. Molecules with $c_y<0$, which are those arriving at the wall, therefore carry half of it, $\mu u'_w/2$.

The drift of the arriving molecules adds

$$m\int_{c_y<0}|c_y|\,c_x\,\frac{m c_xu_s}{kT}f_0\,d^3c
=m u_s\,\frac{m\langle c_x^2\rangle}{kT}\int_{c_y<0}|c_y|f_0\,d^3c .$$

Here $m\langle c_x^2\rangle/kT=1$. The last integral is the rate of arrivals per area,

$$n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty c\,e^{-mc^2/2kT}dc=n\sqrt{\frac{kT}{2\pi m}}=\frac{n\bar c}{4},\qquad \bar c=\sqrt{\frac{8kT}{\pi m}},$$

where $\bar c$ is the mean thermal speed. With $\rho=mn$, the drift part is $\rho\bar c u_s/4$.

Diffusely emitted molecules carry no mean tangential momentum. What the arriving molecules deliver must therefore be the whole wall stress:

$$\frac{\mu u'_w}{2}+\frac{\rho\bar c\,u_s}{4}=\mu u'_w
\quad\Rightarrow\quad u_s=\frac{2\mu}{\rho\bar c}\,u'_w .$$

The prefactor is a length. It defines the viscosity-based mean free path

$$\lambda=\frac{2\mu}{\rho\bar c},\qquad u_s=\lambda u'_w .$$

Inserting $\rho=pm/kT$ and $\bar c$ gives

$$\lambda=\frac{2\mu kT}{pm}\sqrt{\frac{\pi m}{8kT}}=\frac{\mu}{p}\sqrt{\frac{\pi kT}{2m}} .$$

At fixed temperature $\lambda p$ is constant. Slip arises because arriving molecules bring only half the required stress through the shear distortion; a drift of the gas along the wall must supply the rest.

## (c) The mean velocity

**Question.** Find the mean velocity $U$ and compare it with the value for gas that sticks to the walls. How does the profile change?

**Solution.** From (a) and (b), $u_s=\lambda GH/(2\mu)$. The average of $y^2$ across the gap is

$$\frac1H\int_{-H/2}^{H/2}y^2dy=\frac{H^2}{12}.$$

Therefore

$$U=\frac{G}{2\mu}\left(\frac{H^2}{4}-\frac{H^2}{12}\right)+\frac{\lambda GH}{2\mu}
=\frac{GH^2}{12\mu}+\frac{\lambda GH}{2\mu}.$$

Taking out the first term leaves $12\lambda/(2H)=6\lambda/H$ in the second:

$$U=\frac{GH^2}{12\mu}\,(1+6\,\mathrm{Kn}),\qquad \mathrm{Kn}=\frac{\lambda}{H}.$$

The number 6 belongs to this definition of $\lambda$. If another convention uses $\lambda'=\kappa\lambda$, the same flow is written with $6/\kappa$ in front of $\lambda'/H$.

For $\mathrm{Kn}\to0$ the ordinary viscous flow returns. At fixed $G$ and $p$ the viscous part falls as $H^2$ and the slip part as $H$, so slip gains weight in narrow gaps. The two parts would be equal at $\mathrm{Kn}=1/6$, but there the formula is no longer accurate. In the BGK model of (h), the arriving molecules have on average crossed a sixth of the gap since their last collision, about a fifth of them more than a quarter of it, and the flow factor is 2.30 instead of 2.

The peak velocity is at $y=0$:

$$u(0)=\frac{GH^2}{8\mu}+\frac{\lambda GH}{2\mu}=\frac{GH^2}{12\mu}\left(\frac32+6\,\mathrm{Kn}\right),
\qquad \frac{u(0)}{U}=\frac{3/2+6\,\mathrm{Kn}}{1+6\,\mathrm{Kn}} .$$

Slip adds the same velocity everywhere and so makes the profile relatively flatter.

## (d) Walls that are partly specular

**Question.** Suppose that a fraction $\alpha$ of the arriving molecules is re-emitted diffusely and the rest is reflected specularly, with tangential momentum unchanged. What replaces the factor in (c)?

**Solution.** The wall now keeps only the fraction $\alpha$ of the arriving tangential momentum:

$$\alpha\left(\frac{\mu u'_w}{2}+\frac{\rho\bar c u_s}{4}\right)=\mu u'_w .$$

Solving for the slip velocity,

$$u_s=\frac{4\mu u'_w}{\rho\bar c}\left(\frac1\alpha-\frac12\right)=\frac{2-\alpha}{\alpha}\,\lambda u'_w .$$

The average in (c) is otherwise unchanged, so the flow factor is $1+6\,\mathrm{Kn}\,(2-\alpha)/\alpha$. It returns to the earlier result at $\alpha=1$. It diverges for $\alpha\to0$, because a specular wall cannot hold back the gas and no steady flow balances the pressure force.

## (e) Finite pressure drop and residence time

**Question.** The end pressures are $p_1$ and $p_2$. Gas expands along the channel, so $U$ and Kn vary with $x$. Find the flow and the mean residence time for diffuse walls.

**Solution.** At constant temperature the conserved quantity is the throughput $J=pUWH$, which is $kT$ times the number of molecules passing per second. Applying (c) at each $x$,

$$J=\frac{WH^3}{12\mu}\,(p+b)\left(-\frac{dp}{dx}\right),\qquad b=\frac{6\lambda p}{H}=\text{constant}.$$

Integrate over the length, with $\Delta p=p_1-p_2$ and $p_m=(p_1+p_2)/2$. Since $(p_1^2-p_2^2)/2=p_m\Delta p$,

$$J=\frac{WH^3}{12\mu L}(p_m+b)\,\Delta p=\frac{WH^3p_m\Delta p}{12\mu L}\,(1+6\,\mathrm{Kn}_m),$$

where $\mathrm{Kn}_m$ is evaluated at $p_m$. Under the local flow law this holds for a large pressure drop as well.

The mean residence time is the number of molecules in the channel divided by the number passing per second:

$$t=\frac{WH}{J}\int_0^Lp\,dx=\frac{WHL\,\bar p}{J},$$

with $\bar p$ the average of $p$ over the length. Let $P=p+b$. The flow law says that $P\,dP/dx$ is constant, so the weight $dx$ is proportional to $P\,dP$, and

$$\bar P=\frac{\int P^2dP}{\int P\,dP}=\frac{2}{3}\,\frac{P_1^3-P_2^3}{P_1^2-P_2^2}.$$

With $P_m=p_m+b$, the numerator difference is $\Delta p\,(3P_m^2+\Delta p^2/4)$ and the denominator is $2P_m\Delta p$. Subtracting $b$ from the result,

$$\bar p=p_m+\frac{\Delta p^2}{12(p_m+b)} .$$

For a small relative pressure drop $\bar p\approx p_m$ and $t\approx L/U_m$, where $U_m=J/(p_mWH)$.

What slip does to $t$ depends on what is held fixed. With both end pressures fixed and a small relative drop, $t$ is divided by $1+6\,\mathrm{Kn}_m$; for a large drop slip also changes $\bar p$, and the ratio differs. With the feed rate and $p_m$ fixed, $t$ stays the same to this accuracy, and the required pressure drop is divided by that factor.

## (f) The spread of residence times

**Question.** A trace gas that does not react diffuses along the channel with coefficient $D$ while it is carried at velocity $U$. It enters as a short pulse and cannot diffuse back through either end. Find the mean and the variance of its residence time, assuming that the concentration is uniform across the gap.

**Solution.** Let $c(x,t)$ be the amount per length, with total one, and $j=Uc-D\,\partial_xc$. After the pulse $j=0$ at the inlet; at the outlet $\partial_xc=0$. The integral of $c$ over $x$ is the probability of still being inside. Hence

$$\langle t\rangle=\int_0^L C_0\,dx,\quad \langle t^2\rangle=2\int_0^L C_1\,dx,\quad C_0=\int_0^\infty c\,dt,\quad C_1=\int_0^\infty t\,c\,dt .$$

All the tracer eventually passes each $x$, so $UC_0-DC_0'=1$. With $C_0'(L)=0$ the solution is $C_0=1/U$, and

$$\langle t\rangle=\frac LU .$$

Diffusion does not change the mean. Next, multiply $\partial_tc=-\partial_xj$ by $t$ and integrate over time. The left side becomes $-C_0=-1/U$ by parts, so the time-weighted flux grows as $x/U$:

$$UC_1-DC_1'=\frac xU,\qquad C_1'(L)=0 .$$

The solution, with $\mathrm{Pe}=UL/D$, is

$$C_1=\frac{x}{U^2}+\frac{D}{U^3}\left[1-e^{-\mathrm{Pe}(1-x/L)}\right].$$

Integrating, doubling and subtracting $\langle t\rangle^2$ gives

$$\frac{\langle t^2\rangle-\langle t\rangle^2}{\langle t\rangle^2}=\frac{2}{\mathrm{Pe}}-\frac{2(1-e^{-\mathrm{Pe}})}{\mathrm{Pe}^2}.$$

## (g) A channel for germanium growth

**Question.** Germanium is grown from 0.1 % germane in hydrogen at 700 K and a mean pressure of 2.00 Torr. The gap is 5.0 mm, length and width are 200 mm, the pressure drop is 0.10 Torr, and $\mu=1.60\times10^{-5}$ Pa s. These are rough values for a low-pressure, hot-wall process. Evaluate the flow and the residence time.

**Solution.** For hydrogen, of mass 2.016 u, $\bar c=2711$ m/s and $\rho=9.236\times10^{-5}$ kg/m³. Then

$$\lambda=\frac{2(1.60\times10^{-5})}{(9.236\times10^{-5})(2711)}\ \text{m}=0.128\ \text{mm},\qquad \mathrm{Kn}=\frac{0.1278}{5.0}=0.0256,$$

and $1+6\,\mathrm{Kn}=1.153$. The pressure gradient is 66.66 Pa/m. The viscous part of the velocity is

$$\frac{(66.66)(5.0\times10^{-3})^2}{12(1.60\times10^{-5})}\ \text{m/s}=8.68\ \text{m/s}.$$

The wall slip adds 1.33 m/s, which makes $U=10.01$ m/s. The peak-to-mean ratio falls from 1.50 to 1.43.

The residence time is $0.200/10.01$ s $=20.0$ ms, against 23.0 ms without slip at the same end pressures. The feed is 617 sccm instead of 535 sccm, where sccm means cm³ per minute referred to 273.15 K and 1 atm. If the feed were held at 535 sccm and the mean pressure at 2.00 Torr, the time would remain 23.0 ms and the pressure drop would be $0.10/1.153=0.087$ Torr.

For germane in hydrogen, $D$ can be estimated with hard spheres. Their scattering is isotropic in the relative motion, so a collision removes on average the whole relative momentum $m_rg$, with $m_r$ the reduced mass and $g$ the relative speed. For a small relative drift $w$ along $z$, the Maxwell distribution of relative velocity gains the factor $1+m_rwg_z/kT$, and

$$\langle g g_z\rangle=\frac{m_rw}{3kT}\langle g^3\rangle=\frac43\bar g\,w,$$

since $\langle g^3\rangle=4kT\bar g/m_r$. The drag per germane molecule is $n m_r\pi d^2(4/3)\bar g w$, with $d$ the mean of the two diameters. Balancing it against the partial-pressure gradient gives

$$D=\frac{3kT}{4n m_r\bar g\,\pi d^2}.$$

Rough diameters of 0.25 nm and 0.42 nm and a germane mass of 76.66 u give $D=0.083$ m²/s. Hence $\mathrm{Pe}=24$, and (f) gives a relative standard deviation of 28 %. This figure is only as good as $D$: a 10 % larger $d$ gives 26 %, and estimates with Lennard-Jones molecules give $D\approx0.09$ to $0.10$ m²/s and 29 to 31 %, depending on the parameters chosen. Individual transit times thus vary by more than the 13 % by which slip shortens their mean.

The time for diffusion across the gap, $H^2/(\pi^2D)$, is 0.03 ms. This is far below 20 ms, so each germane molecule samples the whole profile and the one-dimensional description in (f) is reasonable. It is not exact for so heavy a molecule. Germane keeps its velocity for about 1 µs, about 0.5 mm of flight, or 0.3 mm along any one direction, and loses its forward momentum at the diffuse walls. Fokker–Planck and BGK models of the trace gas put its mean velocity 1.3 to 2.2 % below $U$ and its axial $D$ 4 to 5 % lower, while the spread stays near 28 %.

## (h) How far the result can be trusted

**Question.** Which neglected effects matter most for these numbers?

**Solution.** The first is Maxwell's assumption about the arriving molecules. It can be examined with the linearized BGK model, in which collisions restore the local Maxwell distribution at the rate $p/\mu$. Let $Z(y,c_y)$ be the mean tangential velocity of molecules with normal velocity $c_y$. Then

$$c_y\frac{\partial Z}{\partial y}=\frac p\mu\,(u-Z)+\frac G\rho ,$$

where $u$ is the thermal average of $Z$ over $c_y$, and $Z=0$ for molecules leaving a diffuse wall. Numerical solution on a grid of positions and normal velocities gives these flow factors:

| Kn | $1+6\,\mathrm{Kn}$ | BGK |
|---|---|---|
| 0.010 | 1.060 | 1.070 |
| 0.0256 | 1.153 | 1.181 |
| 0.10 | 1.600 | 1.752 |
| 0.30 | 2.800 | 3.462 |

The BGK flow is 2.4 % above the slip formula in the example. At $\mathrm{Kn}=0.30$ the formula is 19 % below BGK. Extrapolation to small Kn gives a linear coefficient of 6.88 instead of 6, so even the first-order term is approximate. In the example the BGK gas right at the wall moves at 1.08 m/s rather than 1.33 m/s, although the flow is larger, so $u_s$ should not be read as the actual gas velocity at the wall. The peak-to-mean ratio stays at 1.43. BGK simplifies the collisions and is itself no exact reference.

The second is the surface. With $\alpha=0.9$, an illustrative value, the factor in (d) becomes 1.187, about 3 % above the diffuse result. The surface state of a real reactor can thus matter as much as the kinetic correction.

Other corrections to the flow are of similar size or smaller:

- **Side walls.** A numerical solution of the viscous flow in the rectangular cross-section, with slip on all four walls, lowers the flow by 1.5 %.
- **Germane at the wall.** If all species share one drift, $\rho\bar c$ in (b) is replaced by a sum over species, each term proportional to $n_i\sqrt{m_i}$. At fixed $\mu$ this shortens the slip length by 0.5 %, which changes the flow by less than 0.1 %. The heavy trace gas matters more through $\mu$ itself: kinetic theory for the mixture raises the viscosity by 0.7 to 1 % over pure hydrogen, depending on the molecular model, which lowers the flow by 0.6 to 0.8 %.
- **Inertia.** The Reynolds number $\rho UH/\mu$ is 0.29. During the viscous relaxation time $\rho H^2/(\pi^2\mu)$ of the slowest decaying symmetric no-slip mode, the gas travels only 0.15 mm. This is much less than the gap, so inertia does not set the entrance length. The gap does, and the profile develops within a distance of the order of 5 mm or less. This is short against 200 mm but not negligible: in slow viscous flow without slip, each end where the channel opens into a much wider space adds a pressure loss equal to that of about $0.4H$ of channel. If $p_1$ and $p_2$ are read in such spaces rather than inside the channel, the flow is about 2 % lower, comparable to the kinetic correction. The Mach number is 0.005.
- **Expansion.** By (e), $\bar p$ exceeds $p_m$ by about 0.02 %.

Germanium is also grown at tens of Torr. At 20 Torr, with the same gap and temperature, Kn is ten times smaller and slip adds only 1.5 %. Cold-wall reactors break the assumption of uniform temperature. For hard spheres $\mu\propto\sqrt T$, so $\lambda\propto T$ at fixed pressure; gas at 300 K throughout would have a factor of 1.07 instead of 1.15. The viscosity of real hydrogen rises faster, roughly as $T^{0.65}$, which makes the factor 1.06. A real channel with hot and cold regions needs the temperature field as well.

Deposition removes germane, which the flow model leaves out. Each molecule that turns into solid germanium releases two hydrogen molecules, so complete conversion would raise the molecular flow by 0.1 %. The effect on germane itself can be much larger: it reaches the walls in a small fraction of the transit time, and a reactive surface may consume much of it before the outlet. For first-order loss at both plates, a sticking probability of $10^{-4}$ removes about 8 %, $10^{-3}$ more than half, and $10^{-2}$ nearly all. The 20 ms is therefore the residence time of the carrier gas, and within about 2 % that of an inert tracer as heavy as germane. It does not give the lifetime of germane.
